# One-centre integrals in INDO and the states of a π² configuration: a numerical check

```python
"""
Result under test: one-centre integrals of an s,p shell in terms of the
Slater-Condon parameters F0, F2, G1, and the splitting of pi^2 states.
  (ss|ss)=(ss|xx)=F0, (sx|sx)=G1/3, (xx|xx)=F0+4F2/25,
  (xx|yy)=F0-2F2/25, (xy|xy)=3F2/25
  pi^2 on one centre: 3Sigma- < 1Delta < 1Sigma+, both gaps 6*F2/25;
  CNDO (only F0 kept) leaves all six states degenerate.
Symbols: zeta = Slater exponent, beta = pi hopping between two atoms,
gamma_ab = two-centre repulsion, (ab|cd) = charge-cloud notation.
"""
from fractions import Fraction
from math import factorial
import numpy as np
from scipy import constants
from pyscf import gto

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
EV_CM = constants.e / (constants.h * constants.c) / 100.0


# ---------- radial integrals by quadrature ----------
def radial_integral(k, cloud_1, cloud_2, r_max=15.0):
    """Double integral of cloud_1(r) cloud_2(s) r_<^k / r_>^(k+1)."""
    t, w = np.polynomial.legendre.leggauss(240)
    r, wr = 0.5 * r_max * (t + 1), 0.5 * r_max * w
    u, v = np.polynomial.legendre.leggauss(90)
    s = 0.5 * r[:, None] * (u + 1)
    ws = 0.5 * r[:, None] * v
    inner_1 = np.sum(ws * cloud_1(s) * s**k, axis=1)
    inner_2 = np.sum(ws * cloud_2(s) * s**k, axis=1)
    outer = cloud_1(r) * inner_2 + cloud_2(r) * inner_1
    return np.sum(wr * outer / r**(k + 1))


def slater_shell_ratio(k):
    """Closed form of R^k / zeta for the radial function r exp(-zeta r)."""
    a, n = 3 - k, 4 + k
    tail = sum(Fraction(factorial(a + j), factorial(j) * 2**(a + j + 1))
               for j in range(n + 1))
    return Fraction(factorial(n), 144) * (factorial(a) - tail)


# ---------- one-centre tensor, orbital order s, x, y, z ----------
def one_centre(f0_ss, f0_sp, f0_pp, f2, g1):
    g = np.zeros((4, 4, 4, 4))
    g[0, 0, 0, 0] = f0_ss
    for i in (1, 2, 3):
        g[0, 0, i, i] = g[i, i, 0, 0] = f0_sp
        for a, b in ((0, i), (i, 0)):
            for c, d in ((0, i), (i, 0)):
                g[a, b, c, d] = g1 / 3
        for j in (1, 2, 3):
            if i == j:
                g[i, i, i, i] = f0_pp + 4 * f2 / 25
            else:
                g[i, i, j, j] = f0_pp - 2 * f2 / 25
                g[i, j, i, j] = g[i, j, j, i] = 3 * f2 / 25
    return g


# Test the full tensor against analytic Gaussian integrals.
exp_s, exp_p = 0.9, 0.6
mol = gto.M(atom="Be 0 0 0", verbose=0,
            basis={"Be": [[0, [exp_s, 1.0]], [1, [exp_p, 1.0]]]})
gaussian_eri = mol.intor("int2e", aosym="s1").reshape(4, 4, 4, 4)
tq, wq = np.polynomial.legendre.leggauss(240)
rq, wq = 7.5 * (tq + 1), 7.5 * wq
norm_s = np.sum(wq * rq**2 * np.exp(-2 * exp_s * rq**2))**-0.5
norm_p = np.sum(wq * rq**4 * np.exp(-2 * exp_p * rq**2))**-0.5


def cloud_ss(r):
    return norm_s**2 * r**2 * np.exp(-2 * exp_s * r**2)


def cloud_pp(r):
    return norm_p**2 * r**4 * np.exp(-2 * exp_p * r**2)


def cloud_sp(r):
    return norm_s * norm_p * r**3 * np.exp(-(exp_s + exp_p) * r**2)


formula_eri = one_centre(radial_integral(0, cloud_ss, cloud_ss),
                         radial_integral(0, cloud_ss, cloud_pp),
                         radial_integral(0, cloud_pp, cloud_pp),
                         radial_integral(2, cloud_pp, cloud_pp),
                         radial_integral(1, cloud_sp, cloud_sp))
tensor_error = np.max(np.abs(gaussian_eri - formula_eri))
assert tensor_error < 1e-8
invariance_error = abs(gaussian_eri[1, 1, 1, 1] - gaussian_eri[1, 1, 2, 2]
                       - 2 * gaussian_eri[1, 2, 1, 2])
assert invariance_error < 1e-10

# ---------- Slater shell of the worked example ----------
zeta = 2.0


def cloud_slater(r):
    return (2 * zeta)**5 / 24 * r**4 * np.exp(-2 * zeta * r)


ratios = [slater_shell_ratio(k) for k in range(3)]
for k in range(3):
    numeric = radial_integral(k, cloud_slater, cloud_slater)
    assert abs(numeric - zeta * float(ratios[k])) < 1e-8
F0, G1, F2 = [zeta * float(x) * HARTREE_EV for x in ratios]

# ---------- second quantization: 4 spatial, 8 spin orbitals ----------
lower, sign, unit = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
annihilate = []
for i in range(8):
    op = np.eye(1)
    for j in range(8):
        op = np.kron(op, sign if j < i else lower if j == i else unit)
    annihilate.append(op)
up, down = annihilate[0::2], annihilate[1::2]
E = [[up[p].T @ up[q] + down[p].T @ down[q] for q in range(4)]
     for p in range(4)]
occ = np.array([np.rint(np.diag(E[p][p])) for p in range(4)])
s_plus = sum(up[p].T @ down[p] for p in range(4))
s_z = 0.5 * sum(up[p].T @ up[p] - down[p].T @ down[p] for p in range(4))
spin_sq = s_plus.T @ s_plus + s_z @ s_z + s_z
rotation = E[1][2] - E[2][1]
lz_sq = -rotation @ rotation
reflection = np.diag((-1.0)**occ[2])


def hamiltonian(h, eri):
    H = np.zeros((256, 256))
    for p in range(4):
        for q in range(4):
            H += h[p, q] * E[p][q]
            for r in range(4):
                for s in range(4):
                    if abs(eri[p, q, r, s]) > 1e-14:
                        pair = E[p][q] @ E[r][s]
                        if q == r:
                            pair = pair - E[p][s]
                        H += 0.5 * eri[p, q, r, s] * pair
    return H


def block(matrix, mask):
    idx = np.flatnonzero(mask)
    return matrix[np.ix_(idx, idx)]


def spectrum(H, mask):
    return np.linalg.eigvalsh(block(H, mask))


no_h = np.zeros((4, 4))
indo_eri = one_centre(F0, F0, F0, F2, G1)
cndo_eri = F0 * np.einsum("ab,cd->abcd", np.eye(4), np.eye(4))
H_indo = hamiltonian(no_h, indo_eri)
H_cndo = hamiltonian(no_h, cndo_eri)

# ---------- pi^2 on one centre ----------
pi2 = (occ[0] == 0) & (occ[3] == 0) & (occ[1] + occ[2] == 2)
assert pi2.sum() == 6
cndo_levels = spectrum(H_cndo, pi2)
assert np.ptp(cndo_levels) < 1e-9
levels, vectors = np.linalg.eigh(block(H_indo, pi2))
term_energy = np.array([F0 - F2 / 5, F0 + F2 / 25, F0 + 7 * F2 / 25])
assert np.allclose(levels, np.repeat(term_energy, [3, 2, 1]), atol=1e-9)

# Identify the terms by spin, axial angular momentum and reflection.
groups = [slice(0, 3), slice(3, 5), slice(5, 6)]
labels = []
for g in groups:
    v = vectors[:, g]
    labels.append([np.trace(v.T @ block(op, pi2) @ v) / v.shape[1]
                   for op in (spin_sq, lz_sq, reflection)])
assert np.allclose(labels, [[2, 0, -1], [0, 4, 0], [0, 0, 1]], atol=1e-9)

# ---------- what G1 does and does not do ----------
H_no_g1 = hamiltonian(no_h, one_centre(F0, F0, F0, F2, 0.0))
s2pi2 = (occ[0] == 2) & (occ[3] == 0) & (occ[1] + occ[2] == 2)
g1_shift = spectrum(H_indo, s2pi2) - spectrum(H_no_g1, s2pi2)
assert np.allclose(g1_shift, -2 * G1 / 3, atol=1e-9)
s1p1 = (occ[0] == 1) & (occ[1] + occ[2] + occ[3] == 1)
sp_levels = spectrum(H_indo, s1p1)
assert np.ptp(sp_levels[:9]) < 1e-9 and np.ptp(sp_levels[9:]) < 1e-9
sp_gap = sp_levels[9] - sp_levels[0]
assert abs(sp_gap - 2 * G1 / 3) < 1e-9

# ---------- two atoms, orbital order xA, yA, xB, yB ----------
gamma_ab, beta = 12.0, -5.0


def pair_eri(f2_a, f2_b):
    g = np.zeros((4, 4, 4, 4))
    for start, f2 in ((0, f2_a), (2, f2_b)):
        part = slice(start, start + 2)
        g[part, part, part, part] = one_centre(F0, F0, F0, f2, G1)[1:3, 1:3, 1:3, 1:3]
    for a in (0, 1):
        for b in (2, 3):
            g[a, a, b, b] = g[b, b, a, a] = gamma_ab
    return g


def molecular_hamiltonian(eri, angle):
    c, s = np.cos(angle), np.sin(angle)
    C = np.kron(np.array([[c, -s], [s, c]]), np.eye(2))
    mo = np.einsum("abcd,ap,bq,cr,ds->pqrs", eri, C, C, C, C, optimize=True)
    return hamiltonian(no_h, mo)


inner_pi2 = (occ[0] + occ[1] == 2) & (occ[2] + occ[3] == 0)
outer_pi2 = (occ[0] + occ[1] == 4) & (occ[2] + occ[3] == 2)

# Unequal atoms and a polarized orbital: a case where the c^4 rule could fail.
f2_other, angle = 0.6 * F2, 0.5
polar = spectrum(molecular_hamiltonian(pair_eri(F2, f2_other), angle), inner_pi2)
polar_gap = 6 / 25 * (np.cos(angle)**4 * F2 + np.sin(angle)**4 * f2_other)
assert np.allclose(polar - polar[0], polar_gap * np.array([0, 0, 0, 1, 1, 2]), atol=1e-9)

H_mo = molecular_hamiltonian(pair_eri(F2, F2), np.pi / 4)
H_mo_cndo = molecular_hamiltonian(pair_eri(0.0, 0.0), np.pi / 4)
for mask in (inner_pi2, outer_pi2):
    fixed = spectrum(H_mo, mask)
    assert np.allclose(fixed - fixed[0], 3 * F2 / 25 * np.array([0, 0, 0, 1, 1, 2]), atol=1e-9)
    assert np.ptp(spectrum(H_mo_cndo, mask)) < 1e-9
fixed = spectrum(H_mo, inner_pi2)
fixed_gap = fixed[3] - fixed[0]

# ---------- full configuration interaction in the pi space ----------
hopping = beta * np.kron(np.array([[0, 1], [1, 0]]), np.eye(2))
two_electrons = occ.sum(axis=0) == 2
H_ci_cndo = hamiltonian(hopping, pair_eri(0.0, 0.0))
ci_cndo, vec_cndo = np.linalg.eigh(block(H_ci_cndo, two_electrons))
assert np.ptp(ci_cndo[:6]) < 1e-9 and ci_cndo[6] - ci_cndo[5] > 1.0
same_atom = (occ[0] + occ[1])[two_electrons] != 1
p_same = np.sum(vec_cndo[same_atom, :6]**2) / 6
difference = F0 - gamma_ab
p_formula = 0.5 * (1 - difference / np.sqrt(difference**2 + 16 * beta**2))
assert abs(p_same - p_formula) < 1e-9

ci_indo = spectrum(hamiltonian(hopping, pair_eri(F2, F2)), two_electrons)
ci_formula = ((term_energy + gamma_ab) / 2
              - np.sqrt(((term_energy - gamma_ab) / 2)**2 + 4 * beta**2))
assert np.allclose(ci_indo[:6], np.repeat(ci_formula, [3, 2, 1]), atol=1e-9)
assert ci_indo[6] - ci_indo[5] > 1.0
ci_gap_1, ci_gap_2 = ci_indo[3] - ci_indo[0], ci_indo[5] - ci_indo[3]
first_order_gap = p_same * 6 * F2 / 25

# The first-order estimate must become exact as F2 goes to zero.
small = 1e-3 * F2
ci_small = spectrum(hamiltonian(hopping, pair_eri(small, small)), two_electrons)
small_ratio = (ci_small[3] - ci_small[0]) / (p_same * 6 * small / 25)
assert abs(small_ratio - 1) < 1e-3

# ---------- output ----------
gap_1, gap_2 = levels[3] - levels[0], levels[5] - levels[3]
print(f"largest error of one-centre tensor: {tensor_error:.1e} hartree")
print(f"zeta = {zeta:.1f} 1/bohr")
print(f"F0/zeta, G1/zeta, F2/zeta = {ratios[0]}, {ratios[1]}, {ratios[2]} (atomic units)")
print(f"hartree in eV = {HARTREE_EV:.6f} eV")
print(f"F0 = {F0:.4f} eV")
print(f"G1 = {G1:.4f} eV")
print(f"F2 = {F2:.4f} eV")
print(f"(ss|ss) = (ss|xx) = {indo_eri[0, 0, 1, 1]:.4f} eV")
print(f"(sx|sx) = {indo_eri[0, 1, 0, 1]:.4f} eV")
print(f"(xx|xx) = {indo_eri[1, 1, 1, 1]:.4f} eV")
print(f"(xx|yy) = {indo_eri[1, 1, 2, 2]:.4f} eV")
print(f"(xy|xy) = {indo_eri[1, 2, 1, 2]:.4f} eV")
print(f"CNDO one-centre pi^2, all six states: {cndo_levels[0]:.4f} eV")
print(f"CNDO spread of the six states: {np.ptp(cndo_levels):.4f} eV")
for name, g, lab in zip(("3Sigma-", "1Delta", "1Sigma+"), groups, labels):
    print(f"INDO {name}: E = {levels[g][0]:.4f} eV, states = {g.stop - g.start}")
    print(f"  S^2, Lz^2, reflection = {lab[0]:.1f}, {lab[1]:.1f}, {lab[2] + 0.0:.1f} (hbar units; mean)")
print(f"gap 1Delta - 3Sigma- = {gap_1:.4f} eV = {gap_1 * EV_CM:.0f} cm^-1")
print(f"gap 1Sigma+ - 1Delta = {gap_2:.4f} eV = {gap_2 * EV_CM:.0f} cm^-1")
print(f"G1 shift of every s^2 pi^2 state = {g1_shift[0]:.4f} eV")
print(f"1P - 3P gap of s^1 p^1 = {sp_gap:.4f} eV")
print(f"pair model: gamma_AB = {gamma_ab:.1f} eV, beta = {beta:.1f} eV")
print(f"fixed-orbital pair gap (both gaps) = {fixed_gap:.4f} eV = {fixed_gap * EV_CM:.0f} cm^-1")
print(f"CNDO pi-space CI, six lowest states: {ci_cndo[0]:.4f} eV")
print(f"CNDO pi-space CI, spread of the six: {np.ptp(ci_cndo[:6]):.4f} eV")
print(f"CNDO CI probability of both electrons on one atom = {p_same:.4f}")
for name, i in (("3Sigma-", 0), ("1Delta", 3), ("1Sigma+", 5)):
    print(f"INDO pi-space CI {name}: {ci_indo[i]:.4f} eV")
print(f"INDO CI gap 1Delta - 3Sigma- = {ci_gap_1:.4f} eV")
print(f"INDO CI gap 1Sigma+ - 1Delta = {ci_gap_2:.4f} eV")
print(f"first-order estimate of CI gap = {first_order_gap:.4f} eV")
print(f"CI gap / first-order gap at F2/1000 = {small_ratio:.5f}")
print("checks complete")
```

It prints:

```
largest error of one-centre tensor: 4.9e-15 hartree
zeta = 2.0 1/bohr
F0/zeta, G1/zeta, F2/zeta = 93/256, 185/768, 45/256 (atomic units)
hartree in eV = 27.211386 eV
F0 = 19.7708 eV
G1 = 13.1097 eV
F2 = 9.5665 eV
(ss|ss) = (ss|xx) = 19.7708 eV
(sx|sx) = 4.3699 eV
(xx|xx) = 21.3014 eV
(xx|yy) = 19.0055 eV
(xy|xy) = 1.1480 eV
CNDO one-centre pi^2, all six states: 19.7708 eV
CNDO spread of the six states: 0.0000 eV
INDO 3Sigma-: E = 17.8575 eV, states = 3
  S^2, Lz^2, reflection = 2.0, 0.0, -1.0 (hbar units; mean)
INDO 1Delta: E = 20.1534 eV, states = 2
  S^2, Lz^2, reflection = 0.0, 4.0, 0.0 (hbar units; mean)
INDO 1Sigma+: E = 22.4494 eV, states = 1
  S^2, Lz^2, reflection = 0.0, 0.0, 1.0 (hbar units; mean)
gap 1Delta - 3Sigma- = 2.2960 eV = 18518 cm^-1
gap 1Sigma+ - 1Delta = 2.2960 eV = 18518 cm^-1
G1 shift of every s^2 pi^2 state = -8.7398 eV
1P - 3P gap of s^1 p^1 = 8.7398 eV
pair model: gamma_AB = 12.0 eV, beta = -5.0 eV
fixed-orbital pair gap (both gaps) = 1.1480 eV = 9259 cm^-1
CNDO pi-space CI, six lowest states: 5.1571 eV
CNDO pi-space CI, spread of the six: 0.0000 eV
CNDO CI probability of both electrons on one atom = 0.3189
INDO pi-space CI 3Sigma-: 4.5087 eV
INDO pi-space CI 1Delta: 5.2777 eV
INDO pi-space CI 1Sigma+: 5.9421 eV
INDO CI gap 1Delta - 3Sigma- = 0.7690 eV
INDO CI gap 1Sigma+ - 1Delta = 0.6644 eV
first-order estimate of CI gap = 0.7322 eV
CI gap / first-order gap at F2/1000 = 1.00005
checks complete
```
